# How Strain Separates Free and Clamped Electro-Optic Coefficients: test program

```python
# Result under test: r_free - r_clamped = p_E . d   (linear electro-optic coefficients)
#   r_free, r_clamped : change of optical impermeability B per field, at zero stress / fixed strain
#   p_E : change of B per strain at constant electric field;  d : strain per field at zero stress
# Six-index order 11,22,33,23,13,12; shear strains are engineering strains (S4 = 2 S23).
# All four come from finite differences of minima of a nonlinear free energy. r_free and d
# share the same free-crystal field runs; r_clamped and p_E come from other runs. The energy is
# F(P,S) for a tetragonal ferroelectric, polar axis 3. SI units inside the program.
# Parameters are round model values, reasonable for barium titanate only near room temperature.
# With the Curie constant used below, alpha would vanish only at 800 K, far above the real
# transition near 400 K, so the model can't be followed in temperature.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import solve_banded

eps0 = constants.epsilon_0
pm = 1e-12


def cubic(m11, m12, m44):
    m = np.diag([m11 - m12] * 3 + [m44] * 3).astype(float)
    m[:3, :3] += m12
    return m


# ---- model parameters ----
Ps = 0.25                               # spontaneous polarization, C/m^2
chi33_in, chi11_in = 150.0, 2000.0      # stress-free relative susceptibilities
quartic = 1 / (2 * eps0 * chi33_in * Ps**2)
mixed = quartic + 1 / (eps0 * chi11_in * Ps**2)
alpha0 = -quartic * Ps**2
Q = cubic(0.11, -0.045, 0.06)           # electrostriction, m^4/C^2
c_P = cubic(200e9, 100e9, 120e9)        # stiffness at constant polarization, Pa
g = cubic(0.12, 0.02, 0.14)             # quadratic polarization-optic, m^4/C^2
p_P = cubic(0.20, 0.10, 0.05)           # elasto-optic at constant polarization
B_parent = 0.17                         # impermeability of the unpolarized parent

# ---- free energy, its gradient and Hessian ----
P = sp.symbols("P1:4")
S = sp.symbols("S1:7")
alpha = sp.Symbol("alpha")


def products(v):
    return np.array([v[0]**2, v[1]**2, v[2]**2, v[1]*v[2], v[0]*v[2], v[0]*v[1]])


misfit = np.array(S, dtype=object) - Q.astype(object) @ products(P)
energy = (alpha / 2 * sum(q**2 for q in P) + quartic / 4 * sum(q**4 for q in P)
          + mixed / 2 * (P[0]**2*P[1]**2 + P[1]**2*P[2]**2 + P[0]**2*P[2]**2)
          + sum(misfit[i] * c_P[i, j] * misfit[j]
                for i in range(6) for j in range(6) if c_P[i, j] != 0) / 2)
variables = list(P) + list(S)
gradient_expr = [sp.diff(energy, v) for v in variables]
hessian_expr = [[sp.diff(ge, v) for v in variables] for ge in gradient_expr]
gradient = sp.lambdify(variables + [alpha], gradient_expr, "numpy")
hessian = sp.lambdify(variables + [alpha], hessian_expr, "numpy")

reference = np.concatenate([[0, 0, Ps], Q @ products([0, 0, Ps])])
FREE = list(range(9))                   # polarization and all strains relax
CLAMPED = [0, 1, 2]                     # only polarization relaxes
FILM = [0, 1, 2, 5, 6, 7]               # S1, S2, S6 held by a substrate
LENGTH_HELD = [0, 1, 2, 4, 5, 6, 7, 8]  # only S1 held


def equilibrium(load, relaxing, strain=None, alpha_shift=0.0):
    """load = (E1..E3, T1..T6); returns (P1..P3, S1..S6)."""
    x = reference.copy()
    if strain is not None:
        x[3:] += strain
    for _ in range(9):
        residual = np.array(gradient(*x, alpha0 + alpha_shift), float) - load
        H = np.array(hessian(*x, alpha0 + alpha_shift), float)
        step = np.linalg.solve(H[np.ix_(relaxing, relaxing)], residual[relaxing])
        x[relaxing] -= step
    assert np.max(np.abs(step)) < 1e-12
    return x


def impermeability(x):
    return B_parent * np.array([1, 1, 1, 0, 0, 0]) + g @ products(x[:3]) + p_P @ x[3:]


def load_response(index, size, relaxing):
    load = np.zeros(9)
    load[index] = size
    plus, minus = equilibrium(load, relaxing), equilibrium(-load, relaxing)
    return ((plus - minus) / (2 * size),
            (impermeability(plus) - impermeability(minus)) / (2 * size))


stability = np.array(hessian(*reference, alpha0), float)
assert np.all(np.linalg.eigvalsh(stability) > 0)

dE = 2e3                                # V/m, small enough for linear response
free = [load_response(k, dE, FREE) for k in range(3)]
clamped = [load_response(k, dE, CLAMPED) for k in range(3)]
r_free = np.array([b for _, b in free]).T
r_clamped = np.array([b for _, b in clamped]).T
d = np.array([x[3:] for x, _ in free])
chi_free = np.array([x[:3] for x, _ in free]).T
chi_clamped = np.array([x[:3] for x, _ in clamped]).T

p_E, e = np.zeros((6, 6)), np.zeros((3, 6))
for j in range(6):
    ds = 1e-6 * np.eye(6)[j]
    up = equilibrium(np.zeros(9), CLAMPED, ds)
    down = equilibrium(np.zeros(9), CLAMPED, -ds)
    p_E[:, j] = (impermeability(up) - impermeability(down)) / 2e-6
    e[:, j] = (up - down)[:3] / 2e-6

# ---- main result and its parts ----
tol = 0.01 * pm                         # finite-difference error is well below this
difference = r_free - r_clamped
assert np.allclose(difference, p_E @ d.T, rtol=0, atol=tol)
stress = [load_response(3 + j, 1e5, FREE)[0] for j in range(6)]
d_direct = np.array([x[:3] for x in stress]).T
s_E = np.array([x[3:] for x in stress]).T
assert np.allclose(d, d_direct, rtol=0, atol=tol)

pair = [[0, 5, 4], [5, 1, 3], [4, 3, 2]]
p_full = np.array([[[[p_E[pair[i][j], pair[l][m]] for m in range(3)] for l in range(3)]
                    for j in range(3)] for i in range(3)])
d_full = np.array([[[d[k, pair[l][m]] * (1 if l == m else 0.5) for m in range(3)]
                    for l in range(3)] for k in range(3)])
full = np.einsum("ijlm,klm->ijk", p_full, d_full)
for i in range(3):
    for j in range(3):
        assert np.allclose(full[i, j], difference[pair[i][j]], rtol=0, atol=tol)

part13 = ((p_E[0, 0] + p_E[0, 1]) * d[2, 0], p_E[0, 2] * d[2, 2])
part33 = (2 * p_E[2, 0] * d[2, 0], p_E[2, 2] * d[2, 2])
part42 = p_E[3, 3] * d[1, 3]
assert abs(sum(part13) - difference[0, 2]) < tol
assert abs(sum(part33) - difference[2, 2]) < tol
assert abs(part42 - difference[3, 1]) < tol

# ---- constant field versus constant polarization ----
f = np.zeros((6, 3))
for k in range(3):
    dx = 1e-5 * np.eye(9)[k]
    f[:, k] = (impermeability(reference + dx) - impermeability(reference - dx)) / 2e-5
assert np.allclose(p_E, p_P + f @ e, atol=1e-5)
assert np.allclose(r_clamped, f @ chi_clamped, rtol=0, atol=tol)
assert np.allclose(r_free, f @ chi_free + p_P @ d.T, rtol=0, atol=tol)
assert np.allclose(chi_free - chi_clamped, e @ d.T, rtol=0, atol=1e-4 * chi_free.max())
wrong = p_P @ d.T
assert abs(wrong[2, 2] - difference[2, 2]) > 5 * pm

# ---- film held in its plane ----
c_E = np.linalg.inv(s_E)
film_strain = d[2, 2] + 2 * d[2, 0] * c_E[0, 2] / c_E[2, 2]
r33_film = load_response(2, dE, FILM)[1][2]
assert abs(r33_film - r_clamped[2, 2] - p_E[2, 2] * film_strain) < tol

# ---- thin free bar: length along 1, field along 3 ----
# Lateral inertia is neglected. For a square section it raises r33 at f_mid by nearly 3 pm/V.
# f_lateral uses the compliance along the length and is too high: the section is softer along
# the polar axis and its lateral motions couple, which puts the lowest resonance near 9 MHz.
length, thickness, density, quality = 5e-3, 0.2e-3, 6000.0, 50.0
speed = 1 / np.sqrt(density * s_E[0, 0])
f_length, f_lateral = speed / (2 * length), speed / (2 * thickness)
modulus = (1 + 1j / quality) / s_E[0, 0]


def mean_strain_formula(freq):
    x = np.pi * freq * np.sqrt(density / modulus) * length
    return np.tan(x) / x


def mean_strain_chain(freq, n=4000):
    h = length / n
    mass = np.full(n + 1, density * h)
    mass[[0, -1]] /= 2
    spring = modulus / h
    bands = np.zeros((3, n + 1), complex)
    bands[0, 1:] = bands[2, :-1] = -spring
    bands[1] = 2 * spring - mass * (2 * np.pi * freq)**2
    bands[1, [0, -1]] -= spring
    force = np.zeros(n + 1, complex)
    force[0], force[-1] = -modulus, modulus
    u = solve_banded((1, 1), bands, force)
    return (u[-1] - u[0]) / length


f_low, f_mid = 1e4, 6.3 * f_length
for freq in (f_low, 0.7 * f_length, f_mid):
    assert abs(mean_strain_formula(freq) - mean_strain_chain(freq)) < 1e-3


def r33_bar(ratio):
    strain = d[2] + s_E[:, 0] / s_E[0, 0] * d[2, 0] * (ratio - 1)
    return r_clamped[2, 2] + p_E[2] @ strain


r33_length_held = load_response(2, dE, LENGTH_HELD)[1][2]
assert abs(r33_bar(0) - r33_length_held) < tol

# ---- phase modulator: light along 1, polarized along 3 ----
wavelength = 633e-9
B_ref = impermeability(reference)
n1, n3 = B_ref[0]**-0.5, B_ref[2]**-0.5
V_free, V_clamped = [wavelength * thickness / (n3**3 * r * length)
                     for r in (r_free[2, 2], r_clamped[2, 2])]
for volt, relaxing in ((V_free, FREE), (V_clamped, CLAMPED)):
    load = np.zeros(9)
    load[2] = volt / thickness
    B_on = impermeability(equilibrium(load, relaxing))
    assert abs(abs(B_on[2]**-0.5 - n3) * length / (wavelength / 2) - 1) < 0.01

# ---- sizes of neglected effects ----
E_half = V_free / thickness
load = np.zeros(9)
load[2] = E_half
driven = equilibrium(load, FREE)
nonlinear = (impermeability(driven)[2] - B_ref[2]) / (r_free[2, 2] * E_half) - 1
path_ratio = (n3 - 1) * d[2, 0] / (-0.5 * n3**3 * r_free[2, 2])
path_change = (driven[3] - reference[3]) * (n3 - 1)
index_change = impermeability(driven)[2]**-0.5 - n3
assert abs(path_change / index_change / path_ratio - 1) < 0.01

theta = 1e-5
R = np.array([[1, 0, 0], [0, np.cos(theta), -np.sin(theta)],
              [0, np.sin(theta), np.cos(theta)]])
turned = (R @ np.diag(B_ref[:3]) @ R.T)[1, 2] / theta
assert abs(turned - (B_ref[1] - B_ref[2])) < 1e-8
r42_rotation = abs(turned * d[1, 3] / 2)

temperature, heat_capacity, curie_constant = 300.0, 3e6, 1.5e5
alpha_slope = 1 / (eps0 * curie_constant)


def adiabatic_B33(field):
    load, warming = np.zeros(9), 0.0
    load[2] = field
    for _ in range(10):
        x = equilibrium(load, FREE, alpha_shift=alpha_slope * warming)
        gain = alpha_slope * (x[:3] @ x[:3] - Ps**2) / (2 * heat_capacity)
        warming = temperature * np.expm1(gain)
    return impermeability(x)[2]


r33_adiabatic = (adiabatic_B33(dE) - adiabatic_B33(-dE)) / (2 * dE)
x_heat = temperature * (alpha_slope * Ps)**2 * chi_free[2, 2] / heat_capacity
assert abs(r33_adiabatic * (1 + x_heat) / r_free[2, 2] - 1) < 1e-4
coercive = 1e5                          # V/m, rough domain-switching field


def show(label, values, unit, digits=2):
    text = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


show("Input Ps", Ps * 100, "uC/cm2", 1)
show("Input free susceptibilities 33, 11", [chi33_in, chi11_in], "", 0)
show("Input Q11, Q12, Q44", [Q[0, 0], Q[0, 1], Q[3, 3]], "m4/C2", 3)
show("Input c11, c12, c44 (constant P)",
     np.array([c_P[0, 0], c_P[0, 1], c_P[3, 3]]) / 1e9, "GPa", 0)
show("Input g11, g12, g44", [g[0, 0], g[0, 1], g[3, 3]], "m4/C2")
show("Input p11, p12, p44 (constant P)", [p_P[0, 0], p_P[0, 1], p_P[3, 3]], "")
show("Input parent impermeability", B_parent, "")
show("Clamped susceptibilities 33, 11",
     [chi_clamped[2, 2] / eps0, chi_clamped[0, 0] / eps0], "", 1)
show("Indices n1, n3", [n1, n3], "", 4)
show("d31, d33, d15", np.array([d[2, 0], d[2, 2], d[1, 3]]) / pm, "pm/V")
show("e31, e33, e15", [e[2, 0], e[2, 2], e[1, 3]], "C/m2")
show("p11, p12, p13 (constant E)", p_E[0, :3], "", 4)
show("p31, p33, p44 (constant E)", [p_E[2, 0], p_E[2, 2], p_E[3, 3]], "", 4)
for name, i, k in (("r13", 0, 2), ("r33", 2, 2), ("r42", 3, 1)):
    show(f"{name} free, clamped, difference",
         np.array([r_free[i, k], r_clamped[i, k], difference[i, k]]) / pm, "pm/V")
    show(f"{name} difference from p.d", (p_E @ d.T)[i, k] / pm, "pm/V")
    show(f"{name} wrong difference from constant-P p", wrong[i, k] / pm, "pm/V")
show("r13 parts: d31 term, d33 term", np.array(part13) / pm, "pm/V")
show("r33 parts: d31 term, d33 term", np.array(part33) / pm, "pm/V")
print(f"r33 difference in Gaussian units: "
      f"{difference[2, 2] * 100 * constants.c * 1e-6:.3e} cm/statV")
show("Largest mismatch of main result, all 18 entries",
     np.max(np.abs(difference - p_E @ d.T)) / pm, "pm/V", 6)
show("c13, c33 (constant E)", np.array([c_E[0, 2], c_E[2, 2]]) / 1e9, "GPa", 1)
show("Film: strain per field, r33", np.array([film_strain, r33_film]) / pm, "pm/V")
show("Bar length, thickness", [length * 1e3, thickness * 1e3], "mm", 1)
show("Bar density", density / 1000, "g/cm3", 1)
show("Bar mechanical quality factor", quality, "", 0)
show("Bar first length, lateral resonance (rough, lateral one too high)",
     [f_length / 1e3, f_lateral / 1e3], "kHz", 0)
for freq in (f_low, f_mid):
    ratio = mean_strain_formula(freq)
    show(f"At {freq/1e3:.0f} kHz: |mean length strain|/(d31 E), lateral inertia neglected", abs(ratio), "", 4)
    show(f"At {freq/1e3:.0f} kHz: in-phase r33, lateral inertia neglected", r33_bar(ratio).real / pm, "pm/V")
show("r33 with only mean length strain held", r33_length_held / pm, "pm/V")
show("Wavelength", wavelength * 1e9, "nm", 0)
show("Half-wave voltage free, clamped", [V_free, V_clamped], "V")
show("Half-wave field, free", E_half / 1e5, "kV/cm", 3)
show("Path-length phase / index phase", 100 * path_ratio, "%")
show("Rotation contribution to r42, magnitude", r42_rotation / pm, "pm/V")
show("Nonlinear change of r33 at half-wave field along Ps", 100 * nonlinear, "%", 3)
show("Input temperature", temperature, "K", 0)
show("Input heat capacity", heat_capacity / 1e6, "J/(cm3 K)", 1)
show("Input Curie constant (rough)", curie_constant, "K", 0)
show("Adiabatic change of free r33", 100 * (r33_adiabatic / r_free[2, 2] - 1), "%", 3)
show("Input domain coercive field (rough)", coercive / 1e5, "kV/cm", 1)
show("Half-wave field / coercive field, free, clamped",
     [E_half / coercive, V_clamped / thickness / coercive], "")
print("all good")
```

Output:

```
Input Ps: 25.0 uC/cm2
Input free susceptibilities 33, 11: 150, 2000
Input Q11, Q12, Q44: 0.110, -0.045, 0.060 m4/C2
Input c11, c12, c44 (constant P): 200, 100, 120 GPa
Input g11, g12, g44: 0.12, 0.02, 0.14 m4/C2
Input p11, p12, p44 (constant P): 0.20, 0.10, 0.05
Input parent impermeability: 0.17
Clamped susceptibilities 33, 11: 96.8, 1353.1
Indices n1, n3: 2.4176, 2.3681
d31, d33, d15: -29.88, 73.05, 265.63 pm/V
e31, e33, e15: -1.07, 5.57, 21.56 C/m2
p11, p12, p13 (constant E): 0.1893, 0.0893, 0.1557
p31, p33, p44 (constant E): 0.0357, 0.5343, 0.8048
r13 free, clamped, difference: 11.62, 8.57, 3.05 pm/V
r13 difference from p.d: 3.05 pm/V
r13 wrong difference from constant-P p: -1.66 pm/V
r33 free, clamped, difference: 88.32, 51.43, 36.89 pm/V
r33 difference from p.d: 36.89 pm/V
r33 wrong difference from constant-P p: 8.63 pm/V
r42 free, clamped, difference: 633.07, 419.31, 213.76 pm/V
r42 difference from p.d: 213.76 pm/V
r42 wrong difference from constant-P p: 13.28 pm/V
r13 parts: d31 term, d33 term: -8.32, 11.37 pm/V
r33 parts: d31 term, d33 term: -2.13, 39.03 pm/V
r33 difference in Gaussian units: 1.106e-06 cm/statV
Largest mismatch of main result, all 18 entries: 0.000039 pm/V
c13, c33 (constant E): 107.0, 163.8 GPa
Film: strain per field, r33: 34.02, 69.60 pm/V
Bar length, thickness: 5.0, 0.2 mm
Bar density: 6.0 g/cm3
Bar mechanical quality factor: 50
Bar first length, lateral resonance (rough, lateral one too high): 452, 11290 kHz
At 10 kHz: |mean length strain|/(d31 E), lateral inertia neglected: 1.0004
At 10 kHz: in-phase r33, lateral inertia neglected: 88.32 pm/V
At 2845 kHz: |mean length strain|/(d31 E), lateral inertia neglected: 0.0522
At 2845 kHz: in-phase r33, lateral inertia neglected: 81.42 pm/V
r33 with only mean length strain held: 81.05 pm/V
Wavelength: 633 nm
Half-wave voltage free, clamped: 21.59, 37.07 V
Half-wave field, free: 1.079 kV/cm
Path-length phase / index phase: 6.97 %
Rotation contribution to r42, magnitude: 0.96 pm/V
Nonlinear change of r33 at half-wave field along Ps: -0.057 %
Input temperature: 300 K
Input heat capacity: 3.0 J/(cm3 K)
Input Curie constant (rough): 150000 K
Adiabatic change of free r33: -0.468 %
Input domain coercive field (rough): 1.0 kV/cm
Half-wave field / coercive field, free, clamped: 1.08, 1.85
all good
```
